## Appendix: Saturation current of a finite base with surface recombination

**Premises and conventions.** A junction has a uniformly doped p-type base with acceptor density $N$. The quasi-neutral base extends from the depletion edge at $x=0$ to the rear surface at $x=W$. The problem is one-dimensional, steady and dark. All acceptors are ionised, the carriers are non-degenerate, and injection is low, so the hole density equals $N$ throughout the base. The excess electron density $\Delta n$ moves by diffusion alone, with constant diffusion coefficient $D$ and constant lifetime $\tau$. The diffusion length is $L=\sqrt{D\tau}$. The rear surface has recombination velocity $S$, and an ohmic rear is the limit $S\to\infty$.

The forward voltage $V$ splits the quasi-Fermi levels at $x=0$ by $qV$, where $q>0$ is the elementary charge. With the intrinsic density $n_i$, the law of mass action then gives

$$\Delta n(0)\equiv\Delta n_0=\frac{n_i^2}{N}\left(e^{qV/k_BT}-1\right).$$

Current densities count as positive in the forward direction. Two dimensionless groups are used throughout:

$$w=\frac{W}{L},\qquad s=\frac{SL}{D}.$$

### Problem 1. The carrier profile

Find $\Delta n(x)$ in the base for given $\Delta n_0$.

**Solution.** In the steady state, the divergence of the diffusion flux balances recombination:

$$D\,\frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{\tau}\quad\Longrightarrow\quad \frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{L^2}.$$

At the rear, the arriving flux equals the surface recombination rate per area:

$$-D\left.\frac{d\Delta n}{dx}\right|_{W}=S\,\Delta n(W).$$

Hyperbolic functions measured from the rear surface make this condition simple. Write

$$\Delta n(x)=A\cosh\frac{W-x}{L}+B\sinh\frac{W-x}{L}.$$

At $x=W$ the density is $A$ and its derivative is $-B/L$. The rear condition becomes $DB/L=SA$, hence $B=sA$. At $x=0$ the density must equal $\Delta n_0$, which fixes $A$:

$$\Delta n(x)=\Delta n_0\,\frac{\cosh\frac{W-x}{L}+s\,\sinh\frac{W-x}{L}}{\cosh w+s\,\sinh w}.$$

### Problem 2. The saturation current density

Find the current density that the base draws, and write it as $J=J_{0b}\left(e^{qV/k_BT}-1\right)$.

**Solution.** Electrons enter the base at $x=0$ and diffuse towards positive $x$. Their negative charge makes the conventional current point from the base to the n-type side, which is the forward direction. Its magnitude is

$$J=-qD\left.\frac{d\Delta n}{dx}\right|_{0}=\frac{qD}{L}\,\Delta n_0\,F,\qquad F(w,s)=\frac{s\cosh w+\sinh w}{s\sinh w+\cosh w}.$$

Inserting $\Delta n_0$ gives

$$J_{0b}=\frac{q\,n_i^2D}{N L}\;\frac{(SL/D)\cosh(W/L)+\sinh(W/L)}{(SL/D)\sinh(W/L)+\cosh(W/L)}.$$

The geometric factor $F$ can be absorbed into an effective length:

$$J_{0b}=\frac{q\,n_i^2D}{N L_{\rm eff}},\qquad L_{\rm eff}=\frac{L}{F}.$$

Since $-d\Delta n/dx=\Delta n_0/L_{\rm eff}$ at $x=0$, the tangent to the profile at the depletion edge reaches zero at $x=L_{\rm eff}$.

### Problem 3. Limiting cases

Evaluate $F$ for an ohmic rear, for $S=0$, for $S=D/L$ and for a long base. Then find $J_{0b}$ for $S>0$ when bulk recombination vanishes, $\tau\to\infty$.

**Solution.** For an ohmic rear, the terms with $s$ dominate both numerator and denominator. For $S=0$ they drop out. For $S=D/L$, that is $s=1$, numerator and denominator coincide. Hence

$$F\to\coth w\;\;(S\to\infty),\qquad F=\tanh w\;\;(S=0),\qquad F=1\;\;(S=D/L).$$

For the long base, write the hyperbolic functions as exponentials and divide by $(1+s)e^{w}/2$:

$$F=\frac{1-r\,e^{-2w}}{1+r\,e^{-2w}},\qquad r=\frac{1-s}{1+s}.$$

As $w\to\infty$ at fixed $s$, the rear surface disappears from the result and $F\to1$. A surface with $S=D/L$ has $r=0$ and therefore acts on the current like an endless continuation of the base.

When $\tau\to\infty$ at fixed $D$, $W$ and $S$, the diffusion length grows without bound. Then $\cosh w\to1$, $L\sinh w\to W$ and $(D/L)\sinh w\to0$, so

$$\frac{D}{L}F=\frac{S\cosh w+(D/L)\sinh w}{(SL/D)\sinh w+\cosh w}\;\to\;\frac{S}{1+SW/D}.$$

The saturation current density becomes

$$J_{0b}\to\frac{q\,n_i^2}{N}\left(\frac1S+\frac WD\right)^{-1}.$$

Surface recombination and diffusion across the base act in series: $1/S$ and $W/D$ add like resistances.

### Problem 4. Passivating and thinning

Determine how $J_{0b}$ responds to a change of $S$ and to a change of $W$, with all other parameters fixed.

**Solution.** The prefactor of $F$ contains neither $S$ nor $W$, so the derivatives of $F$ decide. The quotient rule and $\cosh^2w-\sinh^2w=1$ give

$$\frac{\partial F}{\partial s}=\frac{1}{(\cosh w+s\sinh w)^2},\qquad \frac{\partial F}{\partial w}=\frac{1-s^2}{(\cosh w+s\sinh w)^2}.$$

The first derivative is positive. A lower surface recombination velocity therefore lowers $J_{0b}$, and for finite $S>0$ the factor lies between its two limits:

$$\tanh w<F<\coth w.$$

The second derivative changes sign at $s=1$. Thinning the base lowers $J_{0b}$ if $S<D/L$ and raises it if $S>D/L$. In the first case thinning removes recombining volume behind which the surface is the weaker sink. In the second case it brings the stronger sink closer to the junction.

### Problem 5. Where the carriers recombine

Verify the current by counting recombination events, and find the fraction $\rho$ that occurs at the rear surface.

**Solution.** Integrating the profile of Problem 1 gives the volume contribution. With $L/\tau=D/L$,

$$J_{\rm vol}=\frac q\tau\int_0^W\Delta n\,dx=\frac{qD}{L}\,\Delta n_0\,\frac{\sinh w+s(\cosh w-1)}{\cosh w+s\sinh w}.$$

The surface contribution follows from $\Delta n(W)$:

$$J_{\rm rear}=qS\,\Delta n(W)=\frac{qD}{L}\,\Delta n_0\,\frac{s}{\cosh w+s\sinh w}.$$

In the sum, the terms $-s$ and $+s$ cancel and the current of Problem 2 returns. The rear fraction is

$$\rho=\frac{J_{\rm rear}}{J}=\frac{s}{\sinh w+s\cosh w}.$$

It vanishes for $S=0$, equals $e^{-w}$ for $S=D/L$, and tends to $1/\cosh w$ for an ohmic rear. Since $1/\cosh w<1$ for $w>0$, some carriers recombine in the volume even then.

### Problem 6. The surface recombination velocity from a measured current

Suppose that $J_{0b}$, $L$, $D$, $W$, $N$ and $n_i$ are known. Recover $S$, and find how a small relative change of $J_{0b}$ passes into $S$.

**Solution.** The data fix $F=J_{0b}NL/(q\,n_i^2D)$. Put $t=\tanh w$ and divide numerator and denominator of $F$ by $\cosh w$:

$$F=\frac{s+t}{1+st}\quad\Longrightarrow\quad S=\frac DL\,\frac{F-t}{1-Ft}.$$

A finite positive $S$ requires $t<F<1/t$, in agreement with Problem 4. Differentiating at fixed $t$ gives

$$\frac{dS}{S}=K\,\frac{dJ_{0b}}{J_{0b}},\qquad K=\frac{F(1-t^2)}{(F-t)(1-Ft)}.$$

The amplification $K$ grows without bound as $F$ approaches either end of the allowed interval. A current close to the value for $S=0$ or to the value for an ohmic rear therefore fixes $S$ poorly in relative terms.

### Problem 7. The scale of the current in a germanium substrate

A germanium substrate junction at 300 K has a p-type quasi-neutral base of thickness $W=$ 150 µm. Find $n_i$, $L$, $D/L$ and the saturation current density $J_\infty=q\,n_i^2D/(NL)$ of an endless base.

**Solution.** The band gap is $E_g=$ 0.66 eV (compiled value at 300 K, Wing 2021). The remaining parameters are assumed and define a model substrate:

- effective densities of states $N_c=$ 10¹⁹ cm$^{-3}$ and $N_v=$ 5 × 10¹⁸ cm$^{-3}$
- acceptor density $N=$ 10¹⁷ cm$^{-3}$
- electron diffusion coefficient $D=$ 50 cm²/s and lifetime $\tau=$ 10⁻⁵ s

For non-degenerate carriers,

$$n_i=\sqrt{N_cN_v}\;e^{-E_g/(2k_BT)},$$

which gives $n_i=$ 2.02 × 10¹³ cm$^{-3}$. The diffusion length is $L=$ 224 µm, so $w=$ 0.671. The base is thinner than one diffusion length, and the rear surface enters the result. The velocity that separates the two regimes of Problem 4 is $D/L=$ 2240 cm/s. The current scale is $J_\infty=$ 1.46 × 10⁻⁶ A/cm².

### Problem 8. The germanium junction with different rear surfaces

For the model substrate of Problem 7:

(a) Tabulate $F$, $J_{0b}$, $L_{\rm eff}$ and $\rho$ for $S=0$, for the assumed values 200, 1000 and 10000 cm/s, for $S=D/L$, and for an ohmic rear.

(b) Find the effect of halving the base thickness for $S=$ 1000 cm/s and for $S=$ 10000 cm/s.

(c) A forward current density of 0.015 A/cm² flows, all of it through recombination in the base and at its rear. Compare the voltages for $S=0$ and for an ohmic rear.

(d) A reading gives $J_{0b}=$ 1.8 × 10⁻⁶ A/cm². Find $S$.

**Solution.** (a) Problems 2, 3 and 5 give:

| $S$ (cm/s) | $F$ | $J_{0b}$ (A/cm²) | $L_{\rm eff}$ (µm) | $\rho$ |
|---|---|---|---|---|
| 0 | 0.586 | 8.57 × 10⁻⁷ | 382 | 0 |
| 200 | 0.641 | 9.39 × 10⁻⁷ | 349 | 0.107 |
| 1000 | 0.818 | 1.20 × 10⁻⁶ | 273 | 0.351 |
| 2240 | 1 | 1.46 × 10⁻⁶ | 224 | 0.511 |
| 10000 | 1.40 | 2.05 × 10⁻⁶ | 160 | 0.717 |
| ohmic | 1.71 | 2.50 × 10⁻⁶ | 131 | 0.811 |

Between the two extremes, $J_{0b}$ changes by the factor $\coth^2w=$ 2.92.

(b) Halving $W$ replaces $w$ by $w/2$. For $S=$ 1000 cm/s, which is below $D/L$, the saturation current density falls from 1.20 × 10⁻⁶ to 9.86 × 10⁻⁷ A/cm². For $S=$ 10000 cm/s, which is above $D/L$, it rises from 2.05 × 10⁻⁶ to 2.87 × 10⁻⁶ A/cm².

(c) Solving the current law of Problem 2 for the voltage gives

$$V=\frac{k_BT}{q}\ln\left(1+\frac{J}{J_{0b}}\right).$$

The result is 0.253 V for $S=0$ and 0.225 V for an ohmic rear. The difference is 0.0277 V. Because $J\gg J_{0b}$ in both cases, it is close to $(2k_BT/q)\ln\coth w$.

The premise of low injection can be checked at the depletion edge, where $\Delta n_0=(n_i^2/N)\,J/J_{0b}$. This density is largest for $S=0$, where $J_{0b}$ is smallest. There it reaches 7.15 × 10¹³ cm$^{-3}$, less than a thousandth of $N$.

(d) The reading corresponds to $F=J_{0b}/J_\infty=$ 1.23, which lies between $\tanh w=$ 0.586 and $\coth w=$ 1.71. Problem 6 then gives $S=$ 5140 cm/s. The amplification is $K=$ 4.48: a small relative error of the reading appears in $S$ multiplied by this number, if the other parameters are held fixed.